# Iron Solubility and Segregation in Heavily Boron-Doped Silicon

Iron dissolves in silicon mainly on interstitial sites. There it can be neutral, Fe⁰, or singly ionized, Fe⁺, and an ion can bind to a substitutional acceptor B⁻ to form a neutral pair FeB. This problem asks how boron changes the total amount of dissolved iron, and how iron divides between a lightly doped layer and a heavily doped substrate.

**Setting.** The crystal is in thermal equilibrium at temperature \(T\), with \(\beta=1/(k_BT)\). The algebra uses atomic units, \(\hbar=m_e=e=4\pi\varepsilon_0=1\). The electron energies \(E_F\) (Fermi level) and \(E_D\) (iron donor level) are measured upward from the local valence-band edge. Square brackets denote concentrations, \(N_A\) is the total boron concentration, and \(p\) and \(n\) are the hole and electron concentrations. Boron is taken as fully ionized unless paired.

The example is a p/p⁺ epitaxial wafer at 873 K (600 °C): a 5 µm layer with \(N_A=10^{15}\) cm⁻³ on a substrate with \(N_A=10^{19}\) cm⁻³. Rough typical parameters are \(E_D=0.38\) eV, pair binding energy \(E_b=0.60\) eV, density-of-states masses 1.1 for electrons and 1.2 for holes, and neutral solubility \(5\times10^{25}\exp(-2.9\,\text{eV}/k_BT)\) cm⁻³. This law is of the kind fitted to data near 900–1200 °C, and solubilities reported for 600–800 °C can be higher by an order of magnitude or more. The absolute concentrations and heats of solution below are therefore extrapolations. The segregation coefficient does not depend on this law while iron is dilute.

## (a) What fixes the neutral iron?

**Question.** Iron is in equilibrium with a silicide of fixed composition. Show that \([\mathrm{Fe}^0]\) does not depend on doping, and compare its values on the two sides of a p/p⁺ junction.

**Solution.** Let \(N_s\) be the density of interstitial sites and \(\mu\) the chemical potential of iron. An empty site has statistical weight 1. A site holding a neutral atom has weight \(d_0e^{-\beta(\varepsilon_0-\mu)}\), where \(d_0\) is the electronic degeneracy and \(\varepsilon_0\) the free energy of insertion, lattice vibrations included. Since few sites are filled, the occupation probability equals this weight:

\[
[\mathrm{Fe}^0]=N_s d_0e^{-\beta(\varepsilon_0-\mu)} .
\]

A silicide of fixed composition fixes a weighted sum of the chemical potentials of iron and silicon, and the nearly pure silicon crystal fixes that of silicon. Together they fix \(\mu\) at a given temperature. Inserting a neutral atom exchanges no electron with the crystal, so \(E_F\) does not appear. If the strain and chemical effects of boron on \(\varepsilon_0\) are neglected, \([\mathrm{Fe}^0]=S_0(T)\) at every doping.

At a p/p⁺ junction the bands bend, but a neutral atom has no energy \(q\phi\) in the electrostatic potential \(\phi\). Equilibrium makes \(\mu\) uniform, so \([\mathrm{Fe}^0]\) is the same on both sides. This also holds without a silicide, at any common \(\mu\) for which iron stays dilute.

## (b) How much iron is ionized?

**Question.** Find \(r=[\mathrm{Fe}^+]/[\mathrm{Fe}^0]\), first in terms of \(E_F\) and then in terms of \(p\) for nondegenerate holes.

**Solution.** To form Fe⁺, an atom comes from the iron reservoir and one electron goes to the Fermi level. The weight of the ionized state is \(d_+e^{-\beta(\varepsilon_++E_F-\mu)}\). Dividing by the neutral weight cancels \(\mu\):

\[
r=\frac{d_+}{d_0}e^{\beta(\varepsilon_0-\varepsilon_+-E_F)}
=\gamma e^{\beta(E_D-E_F)},\qquad
\gamma=\frac{d_+}{d_0},\quad E_D=\varepsilon_0-\varepsilon_+ .
\]

Lowering \(E_F\) makes it cheaper to give up an electron, so p-type doping favours Fe⁺.

For a parabolic valence band of mass \(m_h\), the density of states at depth \(\epsilon\), both spins included, is \(\sqrt2\,m_h^{3/2}\sqrt\epsilon/\pi^2\). When \(e^{-\beta E_F}\ll1\), the probability of a hole is \(e^{-\beta(\epsilon+E_F)}\). With \(\int_0^\infty\sqrt\epsilon\,e^{-\beta\epsilon}d\epsilon=\sqrt\pi/(2\beta^{3/2})\),

\[
p=N_ve^{-\beta E_F},\qquad
N_v=\frac{\sqrt2\,m_h^{3/2}}{\pi^2}\frac{\sqrt\pi}{2\beta^{3/2}}
=2\left(\frac{m_h}{2\pi\beta}\right)^{3/2}.
\]

Substituting \(e^{-\beta E_F}=p/N_v\) gives

\[
r=\gamma e^{\beta E_D}\frac{p}{N_v}.
\]

This is the mass-action law of Fe⁰ + hole ⇌ Fe⁺.

## (c) How much iron is paired?

**Question.** Count the sites next to a boron atom and derive the pairing law. Allow at most one iron ion per boron atom.

**Solution.** The cubic cell of edge \(a\) contains eight atoms and eight tetrahedral interstitial sites, so \(N_s=8/a^3\). Around a substitutional atom at the origin, the nearest such sites lie at

\[
\tfrac a4(-1,-1,-1),\quad \tfrac a4(-1,1,1),\quad \tfrac a4(1,-1,1),\quad \tfrac a4(1,1,-1).
\]

Thus \(Z=4\), at distance \(\sqrt3a/4\). The next six sites lie at \(a/2\) along the cubic axes and are left out for now.

Far from boron, an interstitial site holds Fe⁺ with weight \(\lambda=[\mathrm{Fe}^+]/N_s\). Next to B⁻ the energy is lower by \(E_b\), and the weight is \(\lambda e^{\beta E_b}\). Pairing exchanges no further electron, so \(E_F\) adds no new factor. A boron atom is either bare, with weight 1, or paired in one of \(Z\) positions. Its partition sum is

\[
\Xi=1+Z\lambda e^{\beta E_b}=1+K[\mathrm{Fe}^+],\qquad
K=\frac{Z}{N_s}e^{\beta E_b}.
\]

The probabilities of the two conditions give

\[
[\mathrm B^-]=\frac{N_A}{1+K[\mathrm{Fe}^+]},\qquad
[\mathrm{FeB}]=\frac{N_AK[\mathrm{Fe}^+]}{1+K[\mathrm{Fe}^+]},
\]

and their ratio is the pairing law \([\mathrm{FeB}]=K[\mathrm{Fe}^+][\mathrm B^-]\).

Treating boron atoms as separate requires \(ZN_A/N_s\ll1\). In the substrate this ratio is \(4\times10^{19}/(5.0\times10^{22})=8\times10^{-4}\).

Both mass-action laws were tested on a closed system of 200 boron atoms, 100 iron atoms and \(10^6\) sites, with holes placed in discrete band levels under the exclusion principle. The weights were \(\gamma e^{\beta E_D}=20\) and \(e^{\beta E_b}=1500\). Summing over all numbers of ions and pairs, with their exact multiplicities, left 17% of the boron paired. The mean ionization ratio differed from the law of (b), in its \(E_F\) form, by 0.43%, and the pairing ratio from the law above by 0.28%.

## (d) What is the total solubility?

**Question.** Close the problem with charge neutrality, and find the solubility when iron is dilute compared with boron.

**Solution.** Pairs are neutral, so neutrality reads

\[
p+[\mathrm{Fe}^+]=n+[\mathrm B^-].
\]

With \([\mathrm{Fe}^+]=rS_0\) and the result for \([\mathrm B^-]\), this is one equation for \(E_F\):

\[
p(E_F)+rS_0=n(E_F)+\frac{N_A}{1+KrS_0}.
\]

Suppose now that \(KrS_0\ll1\), so that few boron atoms are paired, and that \([\mathrm{Fe}^+]\ll p\). Then \(p=n+N_A\). For nondegenerate carriers \(np=n_i^2=N_cN_ve^{-\beta E_g}\), where \(E_g\) is the gap and \(N_c\) is the expression for \(N_v\) with the electron mass. Multiplying \(p-n_i^2/p=N_A\) by \(p\) gives \(p^2-N_Ap-n_i^2=0\), whose positive root is

\[
p=\frac{N_A}{2}+\sqrt{\frac{N_A^2}{4}+n_i^2}.
\]

In the same limit \([\mathrm{FeB}]=KrS_0N_A\). Adding the three forms of iron,

\[
\boxed{\,S=S_0+rS_0+KrS_0N_A=S_0\left[1+r(1+KN_A)\right]\,}
\]

Boron acts twice: it raises \(p\), and with it the ionized fraction, and it supplies partners for the ions. For substrate and layer at the same \(\mu\), the common \([\mathrm{Fe}^0]\) cancels, which leaves the segregation coefficient

\[
k=\frac{S_{\rm sub}}{S_{\rm lay}}
=\frac{1+r_{\rm sub}(1+KN_{A,\rm sub})}{1+r_{\rm lay}(1+KN_{A,\rm lay})}.
\]

Below saturation, \(S\) in this ratio means the actual dissolved concentration. Gettering by segregation therefore needs no precipitates.

## (e) How does solubility vary with doping and temperature?

**Question.** For \(N_A\gg n_i\), find the local doping exponent and the apparent heat of solution at fixed \(N_A\). Take \(S_0\propto e^{-\beta H_0}\).

**Solution.** Here \(p\simeq N_A\), so \(r=cN_A\) with \(c=\gamma e^{\beta E_D}/N_v\), and

\[
S=S_0(1+cN_A+cKN_A^2).
\]

Let \(f_+\) and \(f_P\) be the shares of Fe⁺ and FeB in \(S\). Differentiation gives

\[
\frac{d\ln S}{d\ln N_A}=\frac{cN_A+2cKN_A^2}{1+cN_A+cKN_A^2}=f_++2f_P .
\]

For nondegenerate holes, the exponent would be 1 if nearly all the iron were Fe⁺, and it tends to 2 where pairs dominate. No single power covers the whole range. Pairs outnumber free ions when \(KN_A>1\), that is, above

\[
N^*=\frac1K=\frac{N_s}{Z}e^{-\beta E_b}.
\]

For the temperature dependence, take \(E_D\), \(E_b\), \(\gamma\) and \(m_h\) as constant, and note that \(N_v\propto\beta^{-3/2}\), so \(c\propto\beta^{3/2}e^{\beta E_D}\). The logarithmic derivatives of the three terms with respect to \(\beta\) are

\[
-H_0,\qquad -H_0+E_D+\frac{3}{2\beta},\qquad
-H_0+E_D+\frac{3}{2\beta}+E_b .
\]

Weighting them with the shares, which add up to 1, gives

\[
H_{\rm app}=-\frac{d\ln S}{d\beta}
=H_0-(f_++f_P)\left(E_D+\frac3{2\beta}\right)-f_PE_b .
\]

Ionization removes a hole, whose mean kinetic energy is \(3/(2\beta)\), and releases that energy together with \(E_D\). Pairing releases \(E_b\) as well.

## (f) Evaluate the wafer at 873 K

**Question.** Find \(k\), the doping exponent and the apparent heat of solution.

**Solution.** At this temperature \(k_BT=0.07523\) eV, the gap is 0.931 eV, \(N_v=1.638\times10^{20}\) cm⁻³ and \(n_i=3.15\times10^{17}\) cm⁻³. The layer is therefore nearly intrinsic, with \(p=3.15\times10^{17}\) cm⁻³, while the substrate has \(p=1.00\times10^{19}\) cm⁻³.

With \(\gamma=1\) and \(e^{0.38/0.07523}\simeq156\),

\[
r_{\rm sub}\simeq156\times\frac{1.00\times10^{19}}{1.638\times10^{20}}\simeq9.55,
\qquad
r_{\rm lay}\simeq156\times\frac{3.15\times10^{17}}{1.638\times10^{20}}\simeq0.30 .
\]

The pairing constant is \(K=2.33\times10^{-19}\) cm³. Hence \(KN_A=2.33\) in the substrate and is negligible in the layer:

\[
k\simeq\frac{1+9.55(1+2.33)}{1+0.30}\simeq\frac{32.8}{1.30}\simeq25.2 .
\]

Solving the full neutrality equation with Fermi–Dirac statistics gives \(k=25.7\). The concentrations at saturation are:

| | Fe⁰ (cm⁻³) | Fe⁺ (cm⁻³) | FeB (cm⁻³) | Total (cm⁻³) |
|---|---|---|---|---|
| Substrate | 9.1×10⁸ | 8.8×10⁹ | 2.1×10¹⁰ | 3.0×10¹⁰ |
| Layer | 9.1×10⁸ | 2.7×10⁸ | 6.4×10⁴ | 1.2×10⁹ |

The small difference between 25.2 and 25.7 can be derived. Let \(z=e^{-\beta E_F}\) and \(u=p/N_v\). Expanding the Fermi function in powers of \(z\) gives \(u=z-z^2/\sqrt8+\dots\), because the second term carries \(e^{-2\beta\epsilon}\) and its integral is smaller by \(2^{3/2}\). Inversion gives

\[
z=u\left(1+\frac{u}{\sqrt8}+\dots\right)\simeq u\,e^{u/\sqrt8}.
\]

Since \(r=\gamma e^{\beta E_D}z\), degeneracy multiplies \(r\) by \(e^{u/\sqrt8}\). With \(u=0.061\) this factor is 1.022, and the full solution gives the same value.

The substrate shares are \(f_+=0.291\) and \(f_P=0.679\). The exponent is \(0.291+2(0.679)=1.65\), against 1.67 from finite differences of the full solution. The difference comes from degeneracy: the factor \(e^{u/\sqrt8}\) in \(r\) adds \((f_++f_P)\,u/\sqrt8\simeq0.02\) to the exponent. The heat is

\[
H_{\rm app}=2.90-0.970(0.38+0.113)-0.679(0.60)\simeq2.01\ \text{eV},
\]

and finite differences of the full solution agree to within 0.01 eV.

## (g) Change the doping and the temperature

**Question.** Interpret the following values of \(k\) from the full solution. The layer doping is held at \(10^{15}\) cm⁻³.

| Substrate \(N_A\) (cm⁻³), at 873 K | \(k\) |
|---|---|
| 10¹⁷ | 1.05 |
| 10¹⁸ | 1.76 |
| 3×10¹⁸ | 4.6 |
| 10¹⁹ | 25.7 |
| 3×10¹⁹ | 188 |

| \(T\) (K), substrate \(N_A=10^{19}\) cm⁻³ | \(k\) | \(S_{\rm sub}\) (cm⁻³) |
|---|---|---|
| 673 | 1.5×10³ | 1.6×10⁷ |
| 873 | 25.7 | 3.0×10¹⁰ |
| 1073 | 3.4 | 6.5×10¹² |
| 1273 | 1.55 | 4.9×10¹⁴ |

**Solution.** At \(10^{17}\) cm⁻³ the substrate doping is below \(n_i\). It makes \(p\) only about 17% larger than in the layer, and most of the iron is still neutral, so \(k\) stays near 1. The enhancement grows once \(N_A\) exceeds \(n_i\), and pairs take over from free ions above \(N^*=4.3\times10^{18}\) cm⁻³. Between \(10^{19}\) and \(3\times10^{19}\) cm⁻³ the mean exponent is \(\ln(188/25.7)/\ln3\simeq1.8\), below the value 2 expected for dominant pairs and nondegenerate holes.

Cooling raises \(k\) but lowers the solubility. The energies released by ionization and pairing favour the substrate at low temperature, yet they do not cancel \(H_0\), so \(H_{\rm app}\) stays positive. A large \(k\) describes how dissolved iron is shared; it does not mean that the substrate can dissolve much iron.

Across temperatures from 673 to 1273 K and boron concentrations from \(10^{15}\) to \(10^{19}\) cm⁻³, the full \(S/S_0\) differs from the closed formula by at most 3.3% of the latter at the 16 points compared.

## (h) Where does the result fail?

**Question.** Examine the limit of abundant iron, then judge how far \(k\simeq26\) can be trusted for a real wafer.

**Solution.** Neutrality and \([\mathrm B^-]=N_A-[\mathrm{FeB}]\) give

\[
[\mathrm{Fe}^+]+[\mathrm{FeB}]=N_A+n-p .
\]

While \(n\) is negligible, each ionized or paired iron atom removes one hole, so the enhancement cannot continue once such iron is comparable with \(N_A\). As an artificial case, raise \([\mathrm{Fe}^0]\) in the substrate to \(9.1\times10^{16}\) cm⁻³, which is \(10^8\) times its saturation value. The total becomes \(2.2\times10^{18}\) cm⁻³ and \(S/[\mathrm{Fe}^0]\) falls from 33.5 to 24.1, because both \(p\) and \([\mathrm B^-]\) have dropped. At one per cent of saturation, by contrast, \(k\) is unchanged at 25.7.

For the actual wafer, the parameters and the neglected physics matter more. Each row below changes one item and holds the others fixed; the reference is \(k=25.7\).

| Change | \(k\) |
|---|---|
| Donor level scaled with the gap, 0.302 eV | 11 |
| Neutral boron allowed, level 0.045 eV | 16 |
| Holes screen the pair attraction | 17 |
| Positive pairs allowed, level 0.10 eV | 30 |
| Hole mass 1.0 | 33 |
| Second-shell pairs included | 36 |
| \(E_b=0.65\) eV | 42 |
| \(\gamma=4\) | 59 |

The screening entry uses the Debye length \(\sqrt{\varepsilon/(4\pi\beta p)}=2.2\) nm, with dielectric constant \(\varepsilon=11.7\), and lowers \(E_b\) by 0.053 eV. A sphere of this radius holds only about 0.45 holes, so linear screening is at the edge of its validity and the entry is a rough estimate. The second-shell entry takes the binding there to be weaker by the point-charge difference, 0.070 eV. This gives 0.53 eV, above the pure point-charge value of 0.45 eV at that distance, which would give \(k\simeq30\). The screened attraction at all farther sites adds only about 0.2 to \(KN_A\). The neutral-boron entry treats acceptors as isolated, which is doubtful at \(10^{19}\) cm⁻³, where their states overlap. The value \(\gamma=4\) is the ratio of 12 spin–orbital states of Fe⁺ to 3 of Fe⁰; it applies if \(E_D\) does not already contain this entropy. The hole mass of silicon rises with temperature, so at 873 K a value above 1.2 is at least as plausible as 1.0; a mass of 1.5 gives \(k=19\).

These separate changes span 11 to 59. They can combine, so the span is not a bound: the three changes that lower \(k\) together give about 5, and the five that raise it about 230. Band shifts caused by heavy doping are not included. The temperature table in (g) is similarly sensitive; scaling the donor level with the gap changes \(k\) to \(6.5\times10^2\) at 673 K and to 1.25 at 1273 K. The value \(k\simeq26\) therefore belongs to the chosen parameters; for a real wafer even its order of magnitude is uncertain.

The result also assumes that iron has had time to reach equilibrium between layer and substrate. With a rough diffusivity of \(1.4\times10^{-7}\) cm²/s for unpaired iron, the time scale for crossing the layer is \((5\times10^{-4}\,\text{cm})^2/D\simeq2\) s. If pairs do not move but form and break up quickly compared with diffusion, the mobile share in the substrate is \(1-0.679=0.32\), which slows diffusion there about threefold.

A hold of minutes at 873 K can therefore bring the layer close to equilibrium with the adjoining substrate, provided that pairing is fast on this scale and no precipitates or surface sources of iron intervene. During cooling, the final distribution is set where diffusion becomes too slow to follow the rising \(k\). The value at 673 K should not be assigned to a wafer that was cooled quickly. The numerical output gives further digits and intermediate values.

## Numbers as computed

```
T = 873 K, kT = 0.07523 eV, gap = 0.931 eV
boron: substrate 1.0e+19, layer 1.0e+15 cm^-3
E_D = 0.38 eV, E_b = 0.60 eV
site density N_s = 4.997e+22 cm^-3
shells: 4 sites at 2.351, 6 at 2.715 angstrom
N_v = 1.638e+20, n_i = 3.149e+17 cm^-3
pairing constant K = 2.329e-19 cm^3, K*N_A = 2.329
crossover boron density N* = 4.294e+18 cm^-3
substrate: E_F = 0.2086 eV, p = 1.001e+19 cm^-3
  Fe0 9.066e+08, Fe+ 8.847e+09 cm^-3
  FeB 2.060e+10, total 3.036e+10 cm^-3
layer: E_F = 0.4703 eV, p = 3.152e+17 cm^-3
  Fe0 9.066e+08, Fe+ 2.728e+08 cm^-3
  FeB 6.353e+04, total 1.180e+09 cm^-3
k: full solver 25.73, closed formula 25.20
k at 1 percent of saturation = 25.73
substrate S/S0: full 33.48, closed 32.79
degeneracy factor: solver 1.0218, formula 1.0218
substrate shares: Fe+ 0.291, FeB 0.679
doping exponent: solver 1.668, formula 1.649
heat of solution: solver 2.014, formula 2.015 eV
neutral-iron heat of solution = 2.90 eV
iron-rich test: Fe0 9.07e+16, total 2.18e+18 cm^-3
  S/Fe0 falls to 24.08
canonical sum: ionization error 0.43 percent
  pairing error 0.28 percent, boron paired 17.0 percent
largest closed-formula error in scan = 3.24 percent
T 673 K: k = 1517.57, S_sub = 1.63e+07 cm^-3, FeB share 0.961
T 873 K: k = 25.73, S_sub = 3.04e+10 cm^-3, FeB share 0.679
T 1073 K: k = 3.44, S_sub = 6.48e+12 cm^-3, FeB share 0.281
T 1273 K: k = 1.55, S_sub = 4.86e+14 cm^-3, FeB share 0.105
N_A 1e+17 cm^-3: k = 1.045
N_A 1e+18 cm^-3: k = 1.757
N_A 3e+18 cm^-3: k = 4.571
N_A 1e+19 cm^-3: k = 25.735
N_A 3e+19 cm^-3: k = 188.202
Debye length 2.20 nm, binding loss 0.053 eV
point-charge pair energy at first shell = 0.523 eV
second-shell binding deficit = 0.070 eV
gap-scaled donor level = 0.302 eV
k with hole screening of pair: 16.91
k with second-shell pairs, Coulomb estimate: 36.05
k with FeB+ allowed, level 0.10 eV: 29.86
k with neutral boron allowed, level 0.045 eV: 16.06
k with donor level scaled with gap: 11.36
k with degeneracy ratio 4 (12 over 3): 59.40
k with hole mass 1.0: 32.69
k with pair binding 0.65 eV: 42.22
rough iron diffusivity = 1.36e-07 cm^2/s
diffusion time over 5 um = 1.84 s
```
